# Why Reversed Growth Polarity Moves the Electron Gas Across an AlGaN Barrier: verification in Python

```python
# Result under test: in a GaN / AlGaN / GaN stack the electron gas lies in the
# GaN beneath the barrier for Ga-polar growth and in the GaN above it for
# N-polar growth, because the bound charges of the two interfaces swap sign.
# Symbols: U = GaN conduction edge with electrostatic energy (eV, Fermi level 0),
# sheet = bound charge of the LOWER AlGaN interface / e (nm^-2; upper: -sheet),
# depth z is measured down from the surface (nm). 0.1 nm^-2 = 1e13 cm^-2.
# Material parameters are rough, round values for about 30 % aluminium.
from types import SimpleNamespace
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.special import expit

HB = const.hbar**2 / (2 * const.m_e) / const.e * 1e18    # hbar^2/2m, eV nm^2
KB = const.k / const.e                                   # eV/K
EPS_UNIT = const.epsilon_0 / const.e * 1e-9              # 1/(V nm)
MICRO = 1e-2 / const.e * 1e-18                           # uC/cm2 -> e/nm^2
GAP, OFF_C, OFF_V = 3.4, 0.4, 0.2                        # eV
M_E, M_H, EPS_R = 0.2, 1.5, 10.0
TOP, BARRIER, BUFFER = 30.0, 30.0, 200.0                 # nm
PHI_S, PHI_B = 0.9, 1.7                                  # eV


# ---- bound charge of an interface from explicit planes of charge ----
def plane_model(first_sign):
    """Field jump (cell averages) and P_below - P_above, cell length 1."""
    lower_gap, upper_gap = 0.30, 0.35
    pos, charge = [], []
    for cell in range(20):
        gap = lower_gap if cell < 10 else upper_gap
        pos += [cell, cell + gap]
        charge += [first_sign, -first_sign]
    pos, charge = np.array(pos), np.array(charge)

    def mean_field(start):
        x = start + (np.arange(4000) + 0.5) / 1000
        return np.mean((x[:, None] > pos[None, :]) @ charge)
    jump = mean_field(13) - mean_field(3)
    return jump, -first_sign * (lower_gap - upper_gap)


for first_sign in (-1.0, 1.0):
    jump, polarization_step = plane_model(first_sign)
    assert abs(jump - polarization_step) < 1e-6
assert plane_model(-1.0)[0] * plane_model(1.0)[0] < 0

# ---- polarization of the strained barrier from the full tensors ----
C11, C12, C13, C33, C44 = 380.0, 140.0, 100.0, 400.0, 100.0   # GPa
E31, E33, E15 = -0.5, 0.7, -0.3                               # C/m2
STRAIN = 0.007
P_GAN, P_ALGAN = -3.0, -4.5                # spontaneous, along [0001], uC/cm2
voigt = {(0, 0): 0, (1, 1): 1, (2, 2): 2, (1, 2): 3, (2, 1): 3,
         (0, 2): 4, (2, 0): 4, (0, 1): 5, (1, 0): 5}
c_matrix = np.diag([C11, C11, C33, C44, C44, (C11 - C12) / 2])
c_matrix[0, 1] = c_matrix[1, 0] = C12
c_matrix[0, 2] = c_matrix[2, 0] = c_matrix[1, 2] = c_matrix[2, 1] = C13
e_matrix = np.zeros((3, 6))
e_matrix[2, :3] = E31, E31, E33
e_matrix[0, 4] = e_matrix[1, 3] = E15
stiff, piezo = np.zeros((3, 3, 3, 3)), np.zeros((3, 3, 3))
for (i, j), a in voigt.items():
    for k in range(3):
        piezo[k, i, j] = e_matrix[k, a]
    for (k, l), b in voigt.items():
        stiff[i, j, k, l] = c_matrix[a, b]


def lower_interface(turned_over):
    """Spontaneous and piezo parts of the lower interface charge, uC/cm2."""
    rot = np.diag([1.0, -1.0, -1.0]) if turned_over else np.eye(3)
    c_lab = np.einsum('ai,bj,ck,dl,ijkl->abcd', rot, rot, rot, rot, stiff)
    e_lab = np.einsum('ai,bj,ck,ijk->abc', rot, rot, rot, piezo)
    plane = np.diag([STRAIN, STRAIN, 0.0])
    basis = np.zeros((3, 3, 3))
    for k in range(3):
        basis[k, k, 2] = basis[k, 2, k] = 1.0
    stress = [np.einsum('abcd,cd->ab', c_lab, b)[:, 2] for b in basis]
    free = np.linalg.solve(np.array(stress).T,
                           -np.einsum('abcd,cd->ab', c_lab, plane)[:, 2])
    strain = plane + np.einsum('k,kij->ij', free, basis)
    p_piezo = np.einsum('abc,bc->a', e_lab, strain)[2] * 100
    spont = (rot @ np.array([0, 0, P_GAN - P_ALGAN]))[2]
    return spont, -p_piezo


spont_ga, piezo_ga = lower_interface(False)
spont_n, piezo_n = lower_interface(True)
sigma_ga, sigma_n = spont_ga + piezo_ga, spont_n + piezo_n
piezo_formula = -2 * STRAIN * (E31 - E33 * C13 / C33) * 100
assert abs(piezo_ga - piezo_formula) < 1e-9
assert abs(piezo_n + piezo_ga) < 1e-9 and sigma_ga > 0 > sigma_n
S_GA, S_N = sigma_ga * MICRO, sigma_n * MICRO


# ---- self-consistent Schroedinger-Poisson solution of the stack ----
def solve(sheet, top=TOP, barrier=BARRIER, step=0.4, temp=300.0,
          surface=PHI_S, eps_r=EPS_R, hole_mass=M_H, offset=1.0, donors=0.0):
    kt, eps = KB * temp, eps_r * EPS_UNIT
    size = int(round((top + barrier + BUFFER) / step))
    z = (np.arange(size) + 0.5) * step
    above, below = z < top, z > top + barrier
    inside = ~(above | below)
    fixed = np.zeros(size)
    low, up = int(round((top + barrier) / step)), int(round(top / step))
    fixed[low - 1:low + 1] += sheet / (2 * step)
    if up > 0:
        fixed[up - 1:up + 1] -= sheet / (2 * step)
    fixed[below & (z < top + barrier + 10)] += donors / 10   # 10 nm doped GaN
    stiffness = eps / step**2
    diag = np.full(size, -2 * stiffness)
    diag[[0, -1]] -= stiffness
    source = np.zeros(size)
    source[0], source[-1] = 2 * stiffness * surface, 2 * stiffness * PHI_B

    def newton(u, carriers):
        for _ in range(300):
            n, dn, p, dp = carriers(u)
            res = diag * u + source - fixed - p + n
            res[1:] += stiffness * u[:-1]
            res[:-1] += stiffness * u[1:]
            band = np.full((3, size), stiffness)
            band[1] = diag + dn - dp
            move = solve_banded((1, 1), band, -res)
            largest = np.max(np.abs(move))
            u = u + move * min(1.0, 1.0 / max(largest, 1e-30))
            if largest < 1e-9:
                break
        return u

    def edges(u):       # electron energies and hole energies (both upward)
        return u + OFF_C * offset * inside, GAP - u + OFF_V * offset * inside

    def rough_gas(u):   # local approximation, used only as a starting guess
        out = []
        for edge, mass, sign in zip(edges(u), (M_E, hole_mass), (-1, 1)):
            scale = (mass * kt / HB)**1.5 / (3 * np.pi**2)
            soft = np.logaddexp(0, -edge / kt)
            out += [scale * soft**1.5,
                    sign * scale * 1.5 * soft**0.5 * expit(-edge / kt) / kt]
        return out

    def levels(edge, mass):
        hop = HB / (mass * step**2)
        main = edge + 2 * hop
        main[[0, -1]] += hop
        energy, vec = eigh_tridiagonal(main, np.full(size - 1, -hop),
                                       select='i', select_range=(0, 19))
        return energy, vec.T**2 / step

    def gas(shift, energy, prob, mass):
        dos = mass / (2 * np.pi * HB)
        x = -(energy[:, None] + shift[None, :]) / kt
        return (dos * kt * np.sum(prob * np.logaddexp(0, x), axis=0),
                dos * np.sum(prob * expit(x), axis=0))

    u = newton(np.linspace(surface, PHI_B, size), rough_gas)
    for _ in range(100):
        edge_e, edge_h = edges(u)
        en_e, prob_e = levels(edge_e, M_E)
        en_h, prob_h = levels(edge_h, hole_mass)
        old = u

        def quantum_gas(v):
            n, slope_n = gas(v - old, en_e, prob_e, M_E)
            p, slope_p = gas(old - v, en_h, prob_h, hole_mass)
            return n, -slope_n, p, slope_p
        u = newton(old, quantum_gas)
        change = np.max(np.abs(u - old))
        if change < 1e-5:
            break
    assert change < 1e-5, "self-consistency not reached"
    n, _, p, _ = quantum_gas(u)
    total = n.sum() * step
    share = [n[m].sum() * step / total if total > 1e-12 else 0.0
             for m in (above, inside, below)]
    return SimpleNamespace(
        z=z, u=u, n=total, p=p.sum() * step, share=share, step=step,
        holes_above=p[above].sum() * step, holes_below=p[below].sum() * step,
        centre=(n * z).sum() * step / max(total, 1e-30), inside=inside,
        fermi=-en_e[0], field=np.gradient(u, step) * 10)


ga, ni = solve(S_GA), solve(S_N)
assert ga.share[2] > 0.9 and ni.share[0] > 0.9            # the gas moves
assert ga.holes_above > 1e-3 and ni.holes_below > 1e-3    # holes: other side
assert ga.holes_below < 1e-6 and ni.holes_above < 1e-6

fine_ga, fine_ni = solve(S_GA, step=0.2), solve(S_N, step=0.2)
mesh_ga, mesh_ni = fine_ga.n / ga.n - 1, fine_ni.n / ni.n - 1
assert max(abs(mesh_ga), abs(mesh_ni)) < 0.03


# ---- simple charge balance against the full solution ----
def estimates(top, barrier):
    eps = EPS_R * EPS_UNIT
    core = S_GA - eps * GAP / barrier
    return np.array([core - eps * PHI_B / BUFFER, core - eps * PHI_S / top,
                     core - eps * (GAP - PHI_S) / top,
                     core - eps * (GAP - PHI_B) / BUFFER])


thick_ga = solve(S_GA, top=2 * TOP, barrier=2 * BARRIER)
thick_ni = solve(S_N, top=2 * TOP, barrier=2 * BARRIER)
est = estimates(TOP, BARRIER)
full = np.array([ga.n, ni.n, ga.p, ni.p])
full_thick = np.array([thick_ga.n, thick_ni.n, thick_ga.p, thick_ni.p])
err = np.abs(est / full - 1)
err_thick = np.abs(estimates(2 * TOP, 2 * BARRIER) / full_thick - 1)
# The estimate omits how far the band edges dip past the Fermi level (some
# tenths of an eV against the gap), so its error must fall for thicker layers.
assert np.all(err < 0.35) and np.all(err_thick < 0.12)
assert np.all(err_thick < err)

# ---- controls: which cause does what ----
no_charge = solve(0.0)
assert no_charge.n < 1e-8
flat_ga, flat_ni = solve(S_GA, offset=0.0), solve(S_N, offset=0.0)
assert min(flat_ga.share[1], flat_ni.share[1]) > 0.25
assert max(ga.share[1], ni.share[1]) < 0.1

# A strong field presses the gas against the finite offset, and a tail leaks
# into the AlGaN. So the next two gases must lie mostly in the GaN (75 %), and
# doubling the offsets must bring the share in the GaN above 90 %.
DONORS = 0.1
bare_ga, bare_ni = solve(S_GA, top=0.0), solve(S_N, top=0.0)
doped = solve(S_N, donors=DONORS)
bare_high = solve(S_GA, top=0.0, offset=2.0)
doped_high = solve(S_N, donors=DONORS, offset=2.0)
assert bare_ga.n > 0.05, f"Ga-polar without top GaN: n = {bare_ga.n}"
assert bare_ni.n < 1e-8, f"N-polar without top GaN: n = {bare_ni.n}"
assert bare_ga.share[2] > 0.75, f"no top GaN, shares {bare_ga.share}"
assert bare_ga.centre > BARRIER, f"no top GaN, centre {bare_ga.centre}"
assert bare_high.share[2] > 0.9, f"doubled offset, shares {bare_high.share}"
assert doped.p < 1e-5, f"doped N-polar: p = {doped.p}"
assert doped.n > 0.03, f"doped N-polar: n = {doped.n}"
assert doped.share[0] > 0.75, f"doped N-polar, shares {doped.share}"
assert doped.centre < TOP, f"doped N-polar, centre {doped.centre}"
assert doped_high.share[0] > 0.9, f"doubled offset, shares {doped_high.share}"

variants = [("bound charge x 0.8", dict(), 0.8),
            ("temperature 400 K", dict(temp=400.0), 1.0),
            ("surface barrier 0.5 eV", dict(surface=0.5), 1.0),
            ("surface barrier 1.4 eV", dict(surface=1.4), 1.0),
            ("permittivity 9.5", dict(eps_r=9.5), 1.0),
            ("hole mass halved", dict(hole_mass=M_H / 2), 1.0)]
varied = []
for name, options, factor in variants:
    a, b = solve(S_GA * factor, **options), solve(S_N * factor, **options)
    assert a.share[2] > 0.85 and b.share[0] > 0.85, (name, a.share, b.share)
    varied.append((name, a.n, b.n))


# ---- sizes of neglected effects ----
def log_tunnel(r):      # two-band WKB through the AlGaN at the Fermi level
    gap = GAP + OFF_C + OFF_V
    x = np.clip(r.u[r.inside] + OFF_C, 0, gap)
    kappa = np.sqrt(M_E * x * (1 - x / gap) / HB)
    return -2 * kappa.sum() * r.step / np.log(10)


def exchange(r):        # 2D exchange energy at the Fermi wave number, eV
    return 2 * np.sqrt(2 * np.pi * r.n) / np.pi / (4 * np.pi * EPS_R * EPS_UNIT)


BREAKDOWN = 3.0         # MV/cm, rough value for GaN
U13 = "1e13 cm^-2"
print(f"Layers top/barrier/buffer: {TOP:.0f}/{BARRIER:.0f}/{BUFFER:.0f} nm")
print(f"Gap, offsets c and v: {GAP}, {OFF_C}, {OFF_V} eV")
print(f"Masses e, h: {M_E}, {M_H} m0; permittivity {EPS_R}")
print(f"Pinning surface, base: {PHI_S}, {PHI_B} eV; T = 300 K")
print(f"C13, C33: {C13:.0f}, {C33:.0f} GPa; e31, e33: {E31}, {E33} C/m2")
print(f"In-plane strain: {100 * STRAIN:.1f} %")
print(f"Spontaneous P GaN, AlGaN: {P_GAN}, {P_ALGAN} uC/cm2")
print(f"Lower charge, spontaneous Ga/N: {spont_ga:.3f}/{spont_n:.3f} uC/cm2")
print(f"Lower charge, piezo Ga/N: {piezo_ga:.3f}/{piezo_n:.3f} uC/cm2")
print(f"Lower charge, total Ga/N: {sigma_ga:.3f}/{sigma_n:.3f} uC/cm2")
print(f"Bound sheet density s: {10 * S_GA:.3f} {U13}")
for label, r, k in (("Ga-polar", ga, 0), ("N-polar", ni, 1)):
    edge = TOP + BARRIER if k == 0 else TOP
    mid = r.field[np.argmin(abs(r.z - TOP - BARRIER / 2))]
    print(f"{label}: electrons {10 * r.n:.3f}, estimate {10 * est[k]:.3f} {U13}")
    print(f"{label}: holes {10 * r.p:.3f}, estimate {10 * est[k + 2]:.3f} {U13}")
    print(f"{label}: share above/in/below barrier: "
          + "/".join(f"{100 * s:.1f}" for s in r.share) + " %")
    print(f"{label}: mean distance from interface {abs(r.centre - edge):.2f} nm")
    print(f"{label}: Fermi level above lowest level {1000 * r.fermi:.0f} meV")
    print(f"{label}: mid-barrier |dU/dz|/e {abs(mid):.2f} MV/cm")
    print(f"{label}: largest mesh-smoothed field / rough breakdown "
          f"{np.max(np.abs(r.field)) / BREAKDOWN:.2f}")
    print(f"{label}: log10 tunnelling through barrier {log_tunnel(r):.0f}")
    outer = BUFFER if k == 0 else TOP
    shift = exchange(r) * EPS_R * EPS_UNIT * (1 / BARRIER + 1 / outer)
    print(f"{label}: exchange {1000 * exchange(r):.0f} meV, "
          f"density effect about {10 * shift:.3f} {U13}")
print(f"Rough breakdown field used: {BREAKDOWN} MV/cm")
print(f"Thermal energy at 300 K: {1000 * KB * 300:.1f} meV")
print(f"Halved mesh, density shift Ga/N: {100*mesh_ga:.2f}/{100*mesh_ni:.2f} %")
print(f"Estimate error, electrons Ga/N: {100*err[0]:.1f}/{100*err[1]:.1f} %")
print("Same, top and barrier doubled: "
      f"{100 * err_thick[0]:.1f}/{100 * err_thick[1]:.1f} %")
print(f"No bound charge: electrons {10 * no_charge.n:.1e} {U13}")
print("No band offset, share in AlGaN Ga/N: "
      f"{100 * flat_ga.share[1]:.0f}/{100 * flat_ni.share[1]:.0f} %")
print(f"No top GaN, electrons Ga/N: {10*bare_ga.n:.3f}/{10*bare_ni.n:.1e} {U13}")
print("  Ga-polar share in GaN, offsets as given/doubled: "
      f"{100 * bare_ga.share[2]:.1f}/{100 * bare_high.share[2]:.1f} %")
print(f"N-polar, donors {10 * DONORS:.1f} {U13} in 10 nm below barrier:")
print(f"  electrons {10 * doped.n:.3f}, holes {10 * doped.p:.1e} {U13}")
print("  share in top GaN, offsets as given/doubled: "
      f"{100 * doped.share[0]:.1f}/{100 * doped_high.share[0]:.1f} %")
print(f"Electrons Ga/N in {U13} when one input is changed:")
for name, a, b in varied:
    print(f"  {name}: {10 * a:.3f}/{10 * b:.3f}")
print("success")
```

Output:

```
Layers top/barrier/buffer: 30/30/200 nm
Gap, offsets c and v: 3.4, 0.4, 0.2 eV
Masses e, h: 0.2, 1.5 m0; permittivity 10.0
Pinning surface, base: 0.9, 1.7 eV; T = 300 K
C13, C33: 100, 400 GPa; e31, e33: -0.5, 0.7 C/m2
In-plane strain: 0.7 %
Spontaneous P GaN, AlGaN: -3.0, -4.5 uC/cm2
Lower charge, spontaneous Ga/N: 1.500/-1.500 uC/cm2
Lower charge, piezo Ga/N: 0.945/-0.945 uC/cm2
Lower charge, total Ga/N: 2.445/-2.445 uC/cm2
Bound sheet density s: 1.526 1e13 cm^-2
Ga-polar: electrons 0.782, estimate 0.853 1e13 cm^-2
Ga-polar: holes 0.360, estimate 0.439 1e13 cm^-2
Ga-polar: share above/in/below barrier: 0.0/6.0/94.0 %
Ga-polar: mean distance from interface 1.93 nm
Ga-polar: Fermi level above lowest level 82 meV
Ga-polar: mid-barrier |dU/dz|/e 1.26 MV/cm
Ga-polar: largest mesh-smoothed field / rough breakdown 0.43
Ga-polar: log10 tunnelling through barrier -49
Ga-polar: exchange 64 meV, density effect about 0.014 1e13 cm^-2
N-polar: electrons 0.638, estimate 0.734 1e13 cm^-2
N-polar: holes 0.784, estimate 0.853 1e13 cm^-2
N-polar: share above/in/below barrier: 93.0/7.0/0.0 %
N-polar: mean distance from interface 1.40 nm
N-polar: Fermi level above lowest level 73 meV
N-polar: mid-barrier |dU/dz|/e 1.26 MV/cm
N-polar: largest mesh-smoothed field / rough breakdown 0.43
N-polar: log10 tunnelling through barrier -49
N-polar: exchange 58 meV, density effect about 0.021 1e13 cm^-2
Rough breakdown field used: 3.0 MV/cm
Thermal energy at 300 K: 25.9 meV
Halved mesh, density shift Ga/N: -0.10/-0.11 %
Estimate error, electrons Ga/N: 9.1/15.0 %
Same, top and barrier doubled: 4.0/4.8 %
No bound charge: electrons 1.0e-16 1e13 cm^-2
No band offset, share in AlGaN Ga/N: 30/34 %
No top GaN, electrons Ga/N: 1.242/1.2e-27 1e13 cm^-2
  Ga-polar share in GaN, offsets as given/doubled: 89.0/96.3 %
N-polar, donors 1.0 1e13 cm^-2 in 10 nm below barrier:
  electrons 0.806, holes 2.0e-17 1e13 cm^-2
  share in top GaN, offsets as given/doubled: 91.3/96.8 %
Electrons Ga/N in 1e13 cm^-2 when one input is changed:
  bound charge x 0.8: 0.500/0.356
  temperature 400 K: 0.787/0.645
  surface barrier 0.5 eV: 0.782/0.720
  surface barrier 1.4 eV: 0.781/0.541
  permittivity 9.5: 0.815/0.679
  hole mass halved: 0.774/0.630
success
```
